# Why a non-negative interlayer thickness lowers the likelihood-ratio threshold

**Q:** I record a photoelectron spectrum of a tungsten film under a thin cap and ask whether an oxide interlayer lies between them. I fit with thickness $d=0$, then with $d$ free but not negative, and compare likelihoods. One extra parameter suggests chi-square with one degree of freedom and a 5 percent threshold of 3.84. Why am I told to use 2.71?

**A:** Because the chi-square law with one degree of freedom counts fluctuations that push the estimate up and fluctuations that push it down. Your fit cannot respond to the second kind. To see what this does to the threshold, we need the model and the statistic.

Let bin $i$ hold $n_i$ independent Poisson counts with mean

$$\mu_i=A\left[e^{-d/L}m_i+r(1-e^{-d/L})o_i\right]+B .$$

Here $m_i$ and $o_i$ are the known metal and oxide line shapes, $A$ is the metal 4f intensity in counts without an interlayer, $B$ the background per bin, $L$ the attenuation length in the oxide, and $r$ the oxide-to-metal intensity ratio of thick layers. The cap weakens both signals by nearly the same factor, which $A$ absorbs; its own signal is taken to be flat here and part of $B$. In the algebra lengths are in bohr and energies in hartree; the numbers are in angstrom and eV. The test statistic has no unit, so it is the same in both.

With $\ell=\sum_i(n_i\ln\mu_i-\mu_i)$, the log-likelihood up to a constant, the statistic is

$$\Lambda=2\left[\max_{d\ge0,\,A,\,B}\ell-\max_{d=0,\,A,\,B}\ell\right].$$

The hypothesis under test is that the true $d$ is zero.

**Q:** How does $\Lambda$ behave when there is no interlayer?

**A:** Expand $\ell$ about the true parameters. Write $\eta=(A,B)$ for the nuisance parameters and $u$ for their deviation from the truth. The first derivatives, called scores, are

$$s_a=\frac{\partial\ell}{\partial\theta_a}=\sum_i\left(\frac{n_i}{\mu_i}-1\right)\frac{\partial\mu_i}{\partial\theta_a},$$

with $\theta_a$ any of $d,A,B$. At the truth their mean is zero. Since a Poisson count has variance $\mu_i$, their covariance is

$$I_{ab}=\sum_i\frac{\mu_i}{\mu_i^2}\,\frac{\partial\mu_i}{\partial\theta_a}\frac{\partial\mu_i}{\partial\theta_b}=\sum_i\frac{1}{\mu_i}\frac{\partial\mu_i}{\partial\theta_a}\frac{\partial\mu_i}{\partial\theta_b}.$$

The second derivatives are

$$\frac{\partial^2\ell}{\partial\theta_a\partial\theta_b}=\sum_i\left[\left(\frac{n_i}{\mu_i}-1\right)\frac{\partial^2\mu_i}{\partial\theta_a\partial\theta_b}-\frac{n_i}{\mu_i^2}\frac{\partial\mu_i}{\partial\theta_a}\frac{\partial\mu_i}{\partial\theta_b}\right],$$

and their mean is $-I_{ab}$, because $n_i$ averages to $\mu_i$.

Now let the exposure grow by a factor $T$, with $A$ and $B$ expressed as count rates. The information $I$ grows as $T$, so the relevant deviations shrink as $T^{-1/2}$. Quadratic terms stay of order one, while cubic terms scale as $T\cdot T^{-3/2}=T^{-1/2}$ and vanish. Fluctuations of the second derivatives, of order $T^{1/2}$, multiply squared deviations of order $T^{-1}$ and vanish too. This is the large-sample limit:

$$\Delta\ell=s_dd+s_\eta^{\mathsf T}u-\tfrac12\left(I_{dd}d^2+2d\,I_{d\eta}u+u^{\mathsf T}I_{\eta\eta}u\right).$$

**Q:** I also fit $A$ and $B$. Do they spoil a one-parameter argument?

**A:** They can be removed. Suppose their true values lie inside their allowed ranges, so that $u$ can move either way. Setting the derivative with respect to $u$ to zero gives

$$u=I_{\eta\eta}^{-1}(s_\eta-I_{\eta d}d).$$

Inserting this, the terms containing $u$ combine to half of a square:

$$\Delta\ell=s_dd-\tfrac12I_{dd}d^2+\tfrac12(s_\eta-I_{\eta d}d)^{\mathsf T}I_{\eta\eta}^{-1}(s_\eta-I_{\eta d}d).$$

Multiply out. The part without $d$ is $\tfrac12s_\eta^{\mathsf T}I_{\eta\eta}^{-1}s_\eta$, which is the maximum of the fit with $d=0$ and cancels in $\Lambda$. The gain from freeing $d$ is therefore

$$G(d)=s_{\rm eff}d-\tfrac12I_{\rm eff}d^2,$$

$$s_{\rm eff}=s_d-I_{d\eta}I_{\eta\eta}^{-1}s_\eta,\qquad I_{\rm eff}=I_{dd}-I_{d\eta}I_{\eta\eta}^{-1}I_{\eta d}.$$

The variance of $s_{\rm eff}$ follows from the covariance of the scores:

$$I_{dd}-2I_{d\eta}I_{\eta\eta}^{-1}I_{\eta d}+I_{d\eta}I_{\eta\eta}^{-1}I_{\eta\eta}I_{\eta\eta}^{-1}I_{\eta d}=I_{\rm eff}.$$

So $Z=s_{\rm eff}/\sqrt{I_{\rm eff}}$ has mean zero and variance one. As a sum over many independent counts it tends to a standard normal variable. This requires $I_{\rm eff}>0$: the interlayer must change the spectrum in a way that $A$ and $B$ cannot copy.

Here the slope at zero thickness is

$$\left.\frac{\partial\mu_i}{\partial d}\right|_{d=0}=\frac{A}{L}(r\,o_i-m_i).$$

The loss of metal signal, $-Am_i/L$, is proportional to $\partial\mu_i/\partial A=m_i$. A change of $A$ copies it completely, so it adds nothing to $I_{\rm eff}$. The evidence for the interlayer is the oxide line.

**Q:** And where does the bound enter?

**A:** In the last maximization. Define $t=d\sqrt{I_{\rm eff}}$, the thickness in units of its standard error $\sigma=1/\sqrt{I_{\rm eff}}$. Then

$$2G=2Zt-t^2=Z^2-(t-Z)^2 .$$

If $t$ may have either sign, the best value is $t=Z$ and $\Lambda_{\rm free}=Z^2$. If $t\ge0$, we want the allowed point nearest to $Z$. For $Z>0$ that is still $t=Z$. For $Z\le0$ it is $t=0$, where the gain is zero. Hence

$$\Lambda=[\max(0,Z)]^2 .$$

A downward fluctuation of the oxide signal gives $\hat d=0$ and $\Lambda=0$, however large the fluctuation. Since $Z$ is symmetric about zero, half of all interlayer-free spectra end there. For any $c>0$,

$$P(\Lambda>c)=P(Z>\sqrt c)=\tfrac12P(Z^2>c)=\tfrac12P(\chi^2_1>c).$$

A false-alarm rate of 5 percent requires $P(Z>\sqrt c)=0.05$, so $\sqrt c=1.645$ and $c=2.71$. With free sign the condition is $2P(Z>\sqrt c)=0.05$, so $\sqrt c=1.960$ and $c=3.84$. Using 3.84 with your bounded fit gives a 2.5 percent test.

The factor one half comes from the symmetry of $Z$. Interior nuisance parameters alter $I_{\rm eff}$, and hence $\sigma$, but not that symmetry.

**Q:** That used a parabola. Does my actual fit also switch to zero whenever the free fit would go negative?

**A:** In this model it does. Use the two line areas as parameters:

$$a=Ae^{-d/L},\qquad b=rA(1-e^{-d/L}),\qquad \mu_i=a\,m_i+b\,o_i+B.$$

Dividing gives $b/(ra)=e^{d/L}-1$, hence

$$d=L\ln\left(1+\frac{b}{ra}\right).$$

For $a>0$, the condition $d\ge0$ is the same as $b\ge0$. Each term $n_i\ln\mu_i-\mu_i$ is concave in $\mu_i$, and $\mu_i$ is linear in $(a,b,B)$, so $\ell$ is concave in these three parameters.

Suppose the free maximum has $b<0$, with $a$ and $B$ positive. Join it by a straight line to any allowed point with $b>0$. The line crosses $b=0$, and by concavity $\ell$ there is at least the smaller of its two end values, which is the value at the allowed point. No point with $b>0$ therefore beats the best point with $b=0$, and $\Lambda=0$.

The same variables show what an error in $L$ does. The spectrum fixes $a$, $b$ and $B$, and $L$ enters afterwards as a factor in $d$. Thus, at fixed $r$, $\hat d$ scales with $L$ while $\Lambda$ does not change. If $r$ is instead calculated from the same $L$, to which it is proportional, the error nearly cancels for a thin layer, because then $d\approx Lb/(ra)$.

**Q:** Show me this with numbers.

**A:** Take a window from 28 to 42 eV in 0.2 eV bins, with $A=20000$, $B=200$ per bin, $L=20$ angstrom and $r=0.4$. The metal 4f doublet has its first line at 31.5 eV, a splitting of 2.2 eV and an area ratio of 4:3. The oxide doublet is shifted by 4.5 eV. The Gaussian widths, as standard deviations, are 0.4 eV for the metal and 0.7 eV for the oxide. The metal shape also contains a tail from electron-hole excitation (energy losses follow a gamma distribution with exponent 0.04 and cutoff 5 eV) and a 5p line at 37 eV, of width 1 eV and one tenth of the 4f area. The oxide's own 5p line, which would lie near 41.5 eV, is left out; with the same width and relative area it would raise the standard error found below by about 4 percent.

With $A$ and $B$ known, the information on $d$ would be 51.6 per square angstrom. Fitting them leaves 15.58, so

$$\sigma=\frac{1}{\sqrt{15.58}}=0.253\ \text{angstrom}.$$

I simulated 40000 Poisson spectra without an interlayer and fitted each one with the full likelihood. The free-sign estimates of $d$ scatter with a standard deviation of 0.2535 angstrom. A fraction 0.501 of the bounded fits has $\Lambda=0$. The false-alarm rates are:

| Fit | above 2.71 | above 3.84 |
|---|---|---|
| $d\ge0$ | 0.0496 | 0.0242 |
| free sign | 0.1003 | 0.0493 |

For a rate of 0.05 the sampling error is $\sqrt{0.05\times0.95/40000}=0.001$, so the table agrees with the predicted 0.05, 0.025, 0.10 and 0.05. Its lower left entry is also a warning: 2.71 belongs to the bounded fit, and with free sign it doubles the false alarms.

**Q:** When would the choice change my verdict?

**A:** When $\Lambda$ falls between the thresholds. I chose such a case on purpose: a noise-free spectrum with $d=0.46$ angstrom, or 0.046 nm. The oxide line then holds

$$b=0.4\times20000\,(1-e^{-0.46/20})=182\ \text{counts}.$$

The fit gives $\Lambda=3.20$. The bounded test has the p-value $\tfrac12P(\chi^2_1>3.20)=0.037$ and rejects $d=0$ at 5 percent. The free-sign law would give 0.074 and would not. Repeating the fit with $L$ raised by 10 percent gives $\hat d=0.506$ angstrom and the same $\Lambda$, as the area variables require.

The parabola predicts $\Lambda=(d/\sigma)^2=1.816^2=3.30$, about 3 percent above the fitted value. Most of the gap is the curvature of the attenuation law. A linear law would give $0.4\times20000\times0.46/20=184$ oxide counts instead of 181.9, and $3.297\times(181.9/184)^2=3.22$. The remaining 0.02 is left to higher terms of the likelihood.

**Q:** Does the lower threshold help me find real interlayers?

**A:** Yes, because all of the permitted 5 percent is spent on the side where an interlayer can appear. If the true thickness is $d$, the mean of $Z$ moves to $d/\sigma$ at leading order, and

$$P(\text{detect})=P(Z>\sqrt c)=\Phi\left(\frac d\sigma-\sqrt c\right),$$

where $\Phi$ is the normal distribution function. For $d=0.46$ angstrom this gives 0.568 at 2.71 and 0.443 at 3.84. Simulated spectra with this thickness give 0.557 and 0.433. The small deficit matches the reduced signal just found: replacing $d/\sigma=1.816$ by $\sqrt{3.202}=1.789$ turns the formula into 0.557 and 0.432.

**Q:** Suppose I test a definite thickness $d_0>0$ instead, to build a confidence interval. Is it still 2.71?

**A:** In general it is not. Let $t_0=d_0/\sigma$ and let $Z$ be the fluctuation about it. Twice the gain from moving $t_0$ to $t$ is now

$$2Z(t-t_0)-(t-t_0)^2,\qquad t\ge0 .$$

If $Z\ge-t_0$, the best point $t=t_0+Z$ is allowed and $\Lambda=Z^2$. If $Z<-t_0$, the best allowed point is $t=0$, and

$$\Lambda=-2Zt_0-t_0^2=2|Z|t_0-t_0^2 .$$

Consider first $t_0<\sqrt c$. On the lower side, $Z^2$ cannot exceed $c$ before the bound is reached, so an alarm needs $2|Z|t_0-t_0^2>c$. The threshold obeys

$$P(Z>\sqrt c)+P\left(Z<-\frac{c+t_0^2}{2t_0}\right)=0.05 .$$

As $t_0\to0$ the second limit goes to minus infinity, its probability vanishes, and $c=2.71$ returns. At $t_0=\sqrt c$ the second limit equals $-\sqrt c$, both tails are equal, and $c=3.84$.

For $t_0$ above 1.960 the threshold stays at 3.84. A downward fluctuation passes $Z=-1.960$ before it meets the bound, and beyond the bound $\Lambda$ keeps growing with $|Z|$. In the Gaussian limit, then, the bound has no influence on the threshold once the tested thickness exceeds about two standard errors, here 0.50 angstrom.

**Q:** How many counts does the large-sample limit need?

**A:** That depends on the fit, and no single number covers all spectra. A case that can be worked out exactly is one bin with known background $\beta$ and a possible non-negative signal. For $n>\beta$ the best signal is $n-\beta$, and

$$\Lambda=2\left[n\ln\frac n\beta-(n-\beta)\right];$$

otherwise $\Lambda=0$. With $\beta=3$, six counts give $12\ln2-6=2.32$ and seven give $14\ln(7/3)-8=3.86$. An alarm therefore needs at least seven counts, which has probability 0.0335. Lowering the threshold until six counts also raise an alarm makes the probability jump to 0.084, so no threshold gives exactly 5 percent. For $\beta=100$ the rate is 0.052, and for $\beta=10000$ it is 0.0503. With few counts in one bin and a known background, sum the Poisson probabilities instead of using either threshold. If the background is itself estimated, or a whole spectrum is fitted, simulate spectra without an interlayer to check the false-alarm rate.

**Q:** What else can break the result?

**A:** One case is an unknown oxide line position. At $d=0$ there is no oxide line, so its position has no meaning under the hypothesis being tested. Each trial position $E$ has its own normal variable $Z_E$, and the fit picks the largest $[\max(0,Z_E)]^2$. That maximum is at least as large as the value at any one fixed position, so the false-alarm rate can only rise. In a Gaussian-limit simulation with the shift scanned from 3 to 6 eV, the rate above 2.71 is 0.157, against 0.049 with the shift fixed at 4.5 eV. Neither 2.71 nor 3.84 is then justified without a calculation for the scan.

Another case is a nuisance parameter whose true value sits on its own limit. The step that let $u$ move either way then fails, and the law must be derived afresh.

**Q:** My real spectra are not as clean as your model. How much does that matter?

**A:** It can matter more than the choice of threshold. The line positions and $L$ are rough typical values for W 4f electrons excited by a laboratory X-ray source with photons near 1.5 keV. The intensity corresponds to a modest scan. A thickness of 0.46 angstrom is less than one atomic layer, so it should be read as an average coverage, not as a continuous film. The shift of 4.5 eV is that of fully oxidised tungsten, WO$_3$. At so low a coverage the interface may instead hold a suboxide or adsorbed oxygen with a smaller shift. With the same width and $r$, a shift of 1.5 eV raises $\sigma$ to 0.31 angstrom and a shift of 0.5 eV to 0.48 angstrom; the threshold stays at 2.71 as long as the shift is known and fixed. One exposed assumption is that the metal shape and the background are known. I simulated spectra without an interlayer and fitted them with a wrong model, keeping the threshold at 2.71:

- Omitting the metal tail shifts the free-sign thickness by 1.03 angstrom and gives false alarms in 99 percent of spectra.
- If the true 5p area is 10 percent above the value in the fit, the shift is 0.46 angstrom and the rate is 57 percent.
- Ignoring an inelastic background step of 10 counts per bin, 5 percent of $B$, gives 0.25 angstrom and 25 percent.

The last two rates follow from the power formula with the bias in place of $d$. For the 5p error, $\Phi(0.464/0.253-1.645)=0.57$. A false oxide signal acts like a real one.

These errors do not average away. At fixed relative size their bias in $d$ stays put while $\sigma$ falls as the inverse square root of the exposure, so longer counting makes these false alarms more frequent. Errors of the opposite sign hide a real interlayer instead: if the true 5p area is 10 percent below the value in the fit, a thickness of 0.46 angstrom is detected in only about 5 percent of spectra. The cure is to measure the metal shape on an oxide-free film and to let its uncertain parts vary in the fit. If their true values lie inside their ranges and the oxide line remains distinguishable, they enlarge $\sigma$ and leave the threshold at 2.71. The price can be high, because the 5p line overlaps the oxide doublet: fitting the 5p area as well raises $\sigma$ here from 0.253 to 0.457 angstrom, and the chance of detecting 0.46 angstrom falls from 0.56 to about 0.25. An independent measurement of the metal shape, used to constrain the fit, recovers part of this loss. The oxide-free film should be counted much longer than the sample: at equal exposure, treating its noisy spectrum as the exact metal shape raises the false-alarm rate from 5 to about 12 percent.

## Numbers as computed

```
Energy window: 28.0 to 42.0 eV, bin 0.2 eV
Metal line counts A: 20000; background B: 200 per bin
Attenuation length L: 20.0 angstrom; ratio r: 0.4
Metal 4f7/2 line: 31.5 eV; splitting 2.2 eV; area ratio 4:3
Oxide shift: 4.5 eV
Gaussian widths: metal 0.4 eV, oxide 0.7 eV
5p line: 37.0 eV, width 1.0 eV, relative area 0.1
Metal tail exponent: 0.04; cutoff 5.0 eV
Threshold, d >= 0: 2.7055; its root 1.6449
Threshold, free sign: 3.8415; its root 1.9600
Information on d, A and B known: 51.63 per angstrom^2
Information on d, A and B fitted: 15.58 per angstrom^2
Standard error sigma of d: 0.2533 angstrom
Spread of free-sign fits: 0.2535 angstrom
Simulated spectra without interlayer: 40000
Fraction with LR = 0: 0.5010
d >= 0, rate above 2.71: 0.0496; above 3.84: 0.0242
Free sign, rate above 2.71: 0.1003; above 3.84: 0.0493
Rms gap between root of LR and max(0,Z): 0.0036
Largest LR gap to bounded optimizer, 40 spectra: 3.2e-12
Example thickness: 0.46 angstrom = 0.046 nm
Example d/sigma: 1.816; its square 3.297
Example oxide line counts: 181.9
Example LR: 3.202
Example p-value: d >= 0 0.0368; free-sign law 0.0736
Power at 2.71: simulated 0.557, formula 0.568
Power at 3.84: simulated 0.433, formula 0.443
L raised 10 percent: fitted d 0.506 angstrom, LR 3.202
Exact one-bin false-alarm rate, background 3 counts: 0.0335
Exact one-bin false-alarm rate, background 100 counts: 0.0522
Exact one-bin false-alarm rate, background 10000 counts: 0.0503
Oxide shift known, Gaussian limit, rate above 2.71: 0.0490
Oxide shift scanned 3 to 6 eV, rate above 2.71: 0.1567
Metal tail omitted: bias 1.034 angstrom, false alarms 0.9902
5p area 10 percent too low in fit: bias 0.464 angstrom, false alarms 0.5739
Background step of 10 counts per bin ignored: bias 0.246 angstrom, false alarms 0.2481
```
